# Volume weight of Hoover and Martyna-Tobias-Klein constant-pressure dynamics, part 2

Which volume law does constant-pressure dynamics sample? $N$ particles in $d$ dimensions have $N_f=dN$ coordinates $r_i$, momenta $p_i$, masses $m_i$ and potential $U$, with $F_i=-\partial U/\partial r_i$, in a periodic cubic cell $V=L^d$; $s_i=r_i/L$, $\beta=1/kT$, $K_2=\sum_i p_i^2/m_i$, $H=K_2/2+U$. $P$ is the set pressure. Barostat ($p_\epsilon$, mass $W$) and thermostat ($\xi$, $p_\xi$, mass $Q$) have $\dot\epsilon=p_\epsilon/W$, $\dot\xi=p_\xi/Q$; both masses are in J s². The equations are
$$\dot r_i=\frac{p_i}{m_i}+\dot\epsilon\,r_i,\qquad \dot p_i=F_i-\alpha\dot\epsilon\,p_i-\dot\xi\,p_i,\qquad \dot V=d\,V\dot\epsilon,$$
$$\dot p_\epsilon=d\,V(P_{\rm int}-P)+\lambda K_2-\dot\xi\,p_\epsilon,\qquad \dot p_\xi=K_2+\frac{p_\epsilon^2}{W}-gkT,$$
$$d\,VP_{\rm int}=K_2+\sum_i r_iF_i-d\,V\left.\frac{\partial U}{\partial V}\right|_r .$$

With $H_0=H+PV+p_\epsilon^2/2W+p_\xi^2/2Q$, conservation of $H'=H_0+gkT\xi$ requires $\lambda=\alpha-1$. For $g=N_f+1$ the density
$$\rho\propto V^{a}\,e^{-\beta H_0},\qquad a=\frac{N_f(\alpha-1)}{d}-1$$
is stationary, and it is sampled if the motion is ergodic and $H'$ is the sole conserved quantity. Hoover ($\alpha=1$) has $a=-1$; Martyna-Tobias-Klein (MTK, $\alpha=1+d/N_f$) has $a=0$, the isothermal-isobaric ensemble. The volume law is $w_a(V)=V^a\,e^{-\beta PV}Z(V)$, with $Z(V)=\int_{\rm cell}\mathrm{d}^{N_f}r\,e^{-\beta U}$. Averages over it are $\langle\cdot\rangle_a$, those at fixed volume $\langle\cdot\rangle_V$.

The flow's Jacobian $J$ obeys
$$\ln J(t)=-a\ln\frac{V_t}{V_0}-(N_f+1)(\xi_t-\xi_0).$$
At fixed volume, $V\langle P_{\rm int}\rangle_V=NkT-d^{-1}\langle L\,\mathrm{d}U/\mathrm{d}L\rangle_V$, with the derivative at fixed $s$. If $fw_a$ vanishes at $V=0$ and $V=\infty$, the choices $f=1$ and $f=V$ give
$$\langle P_{\rm int}\rangle_a=P-a\,kT\langle 1/V\rangle_a,\qquad \langle P_{\rm int}V\rangle_a=P\langle V\rangle_a-(1+a)kT .$$
Over a density $V^{a_0}e^{-\beta H_0}$, $\langle\dot p_\epsilon\rangle=d\,kT\,(a-a_0)$. For an ideal gas, $\langle V\rangle_a=(N+a+1)kT/P$.

Let $\bar V=\langle V\rangle_0$, with central moments $\sigma^2,\mu_3,\mu_4$, and $\kappa_T=-\bar V^{-1}\partial_P\bar V$. Then $\langle V\rangle_{-1}=1/\langle1/V\rangle_0$, $\sigma^2=kT\bar V\kappa_T$, $\mu_3=(kT)^2\partial_P^2\bar V$ and, for a narrow single peak,
$$\langle V\rangle_{-1}-\bar V=-\frac{\sigma^2}{\bar V}+\frac{\mu_3}{\bar V^2}-\frac{\mu_4-\sigma^4}{\bar V^3}+\dots$$
To leading order the shift for exponent $a$ is $a\,kT\kappa_T$; for Hoover it equals that of an extra pressure $\Delta P\simeq kT/\bar V$.

## Conserved total momentum

A periodic cell with no external field has a translation-invariant $U$, so $\sum_I\mathbf F_I=0$ over particles $I$, and the assumption of a sole conserved quantity fails. The total momentum $\boldsymbol\Pi=\sum_I\mathbf p_I$ obeys $\dot{\boldsymbol\Pi}=-(\alpha\dot\epsilon+\dot\xi)\boldsymbol\Pi$. Since $\mathrm{d}\ln(V^{\alpha/d}e^{\xi})/\mathrm{d}t=\alpha\dot\epsilon+\dot\xi$, the vector $\boldsymbol\Pi V^{\alpha/d}e^{\xi}$ is constant. For $\boldsymbol\Pi\neq0$ the density above is still stationary, but one trajectory is confined by this extra law; that case is not treated here.

For $\boldsymbol\Pi=0$ the momentum stays zero. The centre of mass $\mathbf R=\sum_Im_I\mathbf r_I/M_{\rm tot}$ obeys $\dot{\mathbf R}=\boldsymbol\Pi/M_{\rm tot}+\dot\epsilon\mathbf R$, so $\mathrm{d}(\mathbf R/L)/\mathrm{d}t=\boldsymbol\Pi/(M_{\rm tot}L)=0$ and the scaled centre of mass is frozen. Pass to $\mathbf R$ and $N-1$ Jacobi vectors $r'$ with conjugate momenta $p'$ and reduced masses. The map is linear with constant coefficients. The dilation and friction terms are multiples of the identity and keep their form; $K_2=\Pi^2/M_{\rm tot}+K_2'$; and $\sum r_iF_i=\sum r'F'+\mathbf R\cdot\sum_I\mathbf F_I=\sum r'F'$. The relative variables thus obey the same family, and every step above holds with $N_f'=d(N-1)$ and $g=N_f'+1$:
$$w(V)=V^{a'}e^{-\beta PV}Z'(V),\qquad a'=\frac{N_f'(\alpha-1)}{d}-1,$$
where $Z'$ integrates over relative positions. To relate $Z'$ to $Z$, set $\mathbf q_I=\mathbf r_I-\mathbf r_N$ for $I<N$ at fixed $\mathbf r_N$. The Jacobian is one, periodicity lets each $\mathbf q_I$ range over one cell, $U$ does not depend on $\mathbf r_N$, and the $\mathbf q_I$ differ from the Jacobi vectors by a constant linear map. The integral over $\mathbf r_N$ gives $Z=VZ'$, up to a constant, and $w=V^{a'-1}e^{-\beta PV}Z$.

At zero total momentum, therefore, Hoover's equations give $V^{-2}e^{-\beta PV}Z$. Reweighting an ergodic run of this kind by $V$ yields the law of the relative coordinates, and reweighting by $V^2$ yields the $N$-particle volume law. The choice $\alpha=1+d/N_f'$ gives $e^{-\beta PV}Z'=V^{-1}e^{-\beta PV}Z$, the isothermal-isobaric law of the relative coordinates, one power short of the $N$-particle law. The choice $\alpha=1+2d/N_f'$, with $\lambda=2d/N_f'$, gives $a'=1$ and the $N$-particle law. The pressure computed in such a run lacks the centre-of-mass kinetic part $kT/V$ and obeys the relations above with $a'$ and $Z'$. Its mean equals $P$ for $a'=0$ and $P-kT\langle1/V\rangle$ for $a'=1$. The boundary condition now applies to $V^{a'}e^{-\beta PV}Z'$: for a Hoover ideal gas this weight goes as $V^{N-2}$ at small $V$, so the first relation needs $N\ge3$. A code has to state which of the two laws it targets. Holonomic constraints and cells of variable shape change the counting and are outside this derivation.

## Worked example A: a soft three-particle model

The parameters are round model values: $N=3$, $d=3$, $m=3.3211\times10^{-26}$ kg, $T=300$ K, $P=10$ MPa, and external wells
$$U=\frac{k_sL^2}{4\pi^2}\sum_i\big(1-\cos 2\pi s_i\big),\qquad k_s=0.05\ \text{N/m},$$
which break translation invariance, so $N_f=9$ and $d/N_f=1/3$. Then $kT=4.1419\times10^{-21}$ J and $kT/P=0.4142$ nm³. With $\tau=1$ ps the masses are $W=(N_f+d)kT\tau^2=12\times4.1419\times10^{-45}=4.970\times10^{-44}$ J s² and $Q=N_fkT\tau^2=3.728\times10^{-44}$ J s².

Let $b=\beta k_sL^2/4\pi^2$. Each coordinate contributes $L\int_0^1e^{-b(1-\cos2\pi s)}\mathrm{d}s=Le^{-b}I_0(b)$ by the integral form of the modified Bessel function, so $Z=[Le^{-b}I_0(b)]^9$. At fixed $s$, $U\propto L^2$ and $L\,\mathrm{d}U/\mathrm{d}L=2U$; with $\langle\cos2\pi s\rangle=I_1/I_0$ this gives $V\langle P_{\rm int}\rangle_V=3kT-6kT\,b\,(1-I_1/I_0)$. Quadrature over $L$ yields $\langle V\rangle_0=1.0320$ nm³ and $\langle V\rangle_{-1}=0.7329$ nm³, a shift of $-0.299$ nm³ or 29% of the ensemble value. The inverse relation checks as $1/1.3644=0.7329$. The Hoover pressure offset is $4.1419\times10^{-21}\times2.2084\times10^{27}=9.147$ MPa, and $\langle P_{\rm int}\rangle$ is 19.147 MPa against 10.000 MPa for MTK. Without the wells the means are $3\times0.4142=1.2426$ nm³ and $4\times0.4142=1.6568$ nm³.

The numerical check printed below tests the flow itself in three ways that carry over to a new implementation, with one proviso for the third: in a translation-invariant cell run at $\boldsymbol\Pi=0$ the random forces must keep the total momentum at zero, because independent noise on every particle changes the sampled volume law.

The first is the Jacobian of the integrated map, from finite differences in all phase-space variables. After 0.6 ps of Hoover dynamics $\ln J=-0.451254$, equal to $\ln(V_t/V_0)-(N_f+1)\Delta\xi=0.328724-0.779978$. For MTK $\ln J=-0.747968$ equals the thermostat term alone, although $\ln(V_t/V_0)=0.399598$.

The second needs no ergodicity: 4000 replicas are drawn from $V^{a_0}e^{-\beta H_0}$ and propagated for 2.4 ps. Where $a_0=a$, the largest recorded deviation of $\langle V\rangle$ from its quadrature value is $-0.011$ nm³ for Hoover (standard error 0.007 nm³) and $-0.007$ nm³ for MTK (0.009 nm³). Hoover dynamics started from $a_0=0$ drifts by $-0.379$ nm³ and MTK started from $a_0=-1$ by $+0.362$ nm³, with initial $\langle\dot p_\epsilon\rangle/(d\,kT)$ of $-0.98$ and $+1.01$ against the predicted $\mp1$. Both drifts exceed the 0.299 nm³ gap between the stationary means; they show that the starting density is not stationary, and they do not measure the approach to the stationary mean. For two particles coupled by the same function of their separation at $\boldsymbol\Pi=0$, so $N_f'=3$, the law $e^{-\beta PV}Z'$ has mean 0.670 nm³ and $Ve^{-\beta PV}Z'$ has 1.036 nm³. With $\alpha=1+d/N_f'$ the first stays within 0.012 nm³ (standard error 0.008 nm³) and the second drifts by $-0.439$ nm³. With $\alpha=1+2d/N_f'$ the second stays within 0.005 nm³ (0.010 nm³).

The third replaces the Nosé-Hoover variable by Ornstein-Uhlenbeck steps $p_i\to cp_i+\sqrt{(1-c^2)m_ikT}\,\eta_i$, with $c=e^{-\gamma\Delta t}$ and unit Gaussian $\eta_i$, and likewise for $p_\epsilon$ with $W$. The variance maps as $c^2m_ikT+(1-c^2)m_ikT=m_ikT$ at fixed $r,V$, so the step preserves $\rho$ for any $a$, while the deterministic step with $\dot\xi=0$ preserves it for the $a$ fixed by $\alpha$. From a common starting volume, with $\gamma=1$ ps⁻¹, Hoover reaches $0.736\pm0.004$ nm³ and $18.95\pm0.26$ MPa, MTK $1.034\pm0.005$ nm³ and $10.02\pm0.10$ MPa. The quantity $(\langle P_{\rm int}V\rangle-P\langle V\rangle)/kT$ is $-0.004\pm0.011$ and $-0.993\pm0.011$, against $0$ and $-1$.

## Worked example B: a stiff cell

Take $Z=e^{-\beta F}$ with a Murnaghan model free energy and round parameters $V_0=1$ nm³, $B_0=100$ GPa, $B'=4$, at $T=1000$ K and $P=1$ GPa:
$$F=\frac{B_0V}{B'}\Big[\frac{(V_0/V)^{B'}}{B'-1}+1\Big]-\frac{B_0V_0}{B'-1},\qquad -\frac{\mathrm{d}F}{\mathrm{d}V}=\frac{B_0}{B'}\Big[\Big(\frac{V_0}{V}\Big)^{B'}-1\Big].$$
Quadrature gives 0.990575 nm³ for $a=0$ and 0.990442 nm³ for $a=-1$; six digits are kept because the difference starts in the fourth. The shift is $-1.3283\times10^{-4}$ nm³, or $-1.34\times10^{-4}$ of $\bar V$. The leading estimate is $-kT\kappa_T=-1.3806\times10^{-20}\times9.6251\times10^{-12}$ m³ $=-1.3289\times10^{-4}$ nm³.

The small difference follows from the next order. Setting $-\mathrm{d}F/\mathrm{d}V=P$ gives $V=V_0(1+B'P/B_0)^{-1/B'}$, so with $B=B_0+B'P$, $\partial_PV=-V/B$ and $\partial_P^2V=(1+B')V/B^2$. Let $y=\sigma^2/\bar V^2\simeq kT/(B\bar V)$. Then $\mu_3/\bar V^2\simeq(1+B')\,y\,\sigma^2/\bar V$, and the Gaussian value $\mu_4=3\sigma^4$ makes the last term $-2y\,\sigma^2/\bar V$. The shift is $-kT\kappa_T[1-(B'-1)y]$. With $y=(0.01147/0.9906)^2=1.34\times10^{-4}$ the correction is $4\times10^{-4}$ of the leading term, which agrees with $0.0006/1.3289$ within the rounding of the printed values.

The shift is 0.0116 of the width $\sigma=0.01147$ nm³, so about $1/0.01158^2\approx7500$ independent volume samples bring the standard error of the mean down to its size. The pressure offset is $kT\langle1/V\rangle_{-1}=13.94$ MPa (139 bar), 1.4% of the set pressure, and the extra pressure that reproduces the Hoover volume in the $a=0$ ensemble is $1.3806\times10^{-20}/(0.990575\times10^{-27})=13.94$ MPa. If $F$ is the full $N$-particle free energy of a translation-invariant cell run at $\boldsymbol\Pi=0$, the same volume shift applies to $\alpha=1+d/N_f'$, whose law is $V^{-1}e^{-\beta PV}Z$, and to leading order twice the shift applies to $\alpha=1$.

## Computed results

```
symbolic d=1 N=1: a=alpha - 2, g=2, a_Hoover=-1, a_MTK=0
symbolic d=2 N=2: a=2*alpha - 3, g=5, a_Hoover=-1, a_MTK=0
symbolic d=3 N=2: a=2*alpha - 3, g=7, a_Hoover=-1, a_MTK=0
A: T=300 K, P=10 MPa, k=0.05 N/m, m=3.3211e-26 kg, tau=1.0 ps
A: kT=4.1419e-21 J, kT/P=0.4142 nm^3
A: Nf=9, d/Nf=0.3333, W=4.9703e-44 J s^2, Q=3.7278e-44 J s^2
A Jacobian Hoover, t=0.6 ps: lnJ=-0.451254, ln(Vt/V0)=0.328724, -(Nf+1)dxi=-0.779978
A Jacobian MTK, t=0.6 ps: lnJ=-0.747968, ln(Vt/V0)=0.399598, -(Nf+1)dxi=-0.747968
ideal gas N=3: <V>_H=1.2426 nm^3, <V>_MTK=1.6568 nm^3
A quad Hoover: <V>=0.7329 nm^3, <1/V>=2.2084 nm^-3, <Pint>=19.147 MPa
A quad Hoover: (<Pint V>-P<V>)/kT=-0.00000, kT<1/V>=9.147 MPa
A quad MTK: <V>=1.0320 nm^3, <1/V>=1.3644 nm^-3, <Pint>=10.000 MPa
A quad MTK: (<Pint V>-P<V>)/kT=-1.00000, kT<1/V>=5.651 MPa
ensembles of 4000, 2.4 ps; dev = largest <V>(t) - exact initial <V>
N=3 Hoover a0=-1: <V>=0.7329, dev=-0.0111, se=0.0074 nm^3, <dpe/dt>/dkT=+0.022
N=3 Hoover a0=0: <V>=1.0320, dev=-0.3790, se=0.0090 nm^3, <dpe/dt>/dkT=-0.978
N=3 MTK a0=0: <V>=1.0320, dev=-0.0065, se=0.0090 nm^3, <dpe/dt>/dkT=+0.049
N=3 MTK a0=-1: <V>=0.7329, dev=+0.3619, se=0.0074 nm^3, <dpe/dt>/dkT=+1.013
N=2 Ptot=0 1+d/Nf a0=0: <V>=0.6701, dev=-0.0118, se=0.0078 nm^3, <dpe/dt>/dkT=+0.021
N=2 Ptot=0 1+d/Nf a0=1: <V>=1.0359, dev=-0.4388, se=0.0098 nm^3, <dpe/dt>/dkT=-1.010
N=2 Ptot=0 1+2d/Nf a0=1: <V>=1.0359, dev=+0.0044, se=0.0098 nm^3, <dpe/dt>/dkT=+0.056
OU runs: 1500 replicas, dt=0.04 ps, gamma=1.0 /ps, 10 ps burn-in, 14 ps average
A OU Hoover: <V>=0.7363+-0.0042 nm^3, <Pint>=18.95+-0.26 MPa
A OU Hoover: (<Pint V>-P<V>)/kT=-0.004+-0.011
A OU MTK: <V>=1.0335+-0.0048 nm^3, <Pint>=10.02+-0.10 MPa
A OU MTK: (<Pint V>-P<V>)/kT=-0.993+-0.011
A OU: 1/<1/V>_MTK=0.7372+-0.0061 nm^3
B: V0=1.0 nm^3, B0=100 GPa, B'=4, T=1000 K, P=1 GPa, kT=1.3806e-20 J
B: <V>_MTK=0.990575 nm^3, <V>_H=0.990442 nm^3
B: shift=-1.3283e-04 nm^3, relative=-1.3410e-04
B: kappa_T=9.6251e-12 1/Pa, -kT kappa_T=-1.3289e-04 nm^3
B: sigma_V=0.01147 nm^3, |shift|/sigma_V=0.01158
B: <Pint>_H-P=13.942 MPa (139.4 bar), kT<1/V>_H=13.942 MPa
B: extra NPT pressure giving <V>_H=13.937 MPa
```
